# Fastest decay of metal-induced gap states in a symmetric two-band semiconductor

When a metal touches a semiconductor, electrons of the metal can have energies at which the semiconductor has no propagating states. Their wavefunctions do not stop at the interface. They continue into the semiconductor as decaying tails, the metal-induced gap states. Near either band edge the tails are long, because a propagating state is close in energy. Somewhere between the edges the decay must therefore be fastest, and the question is at what energy, and how fast.

Let the gap be $E_g=2M$ and measure the energy $E$ from midgap. The semiconductor fills $x>0$, its bands are flat in space, and $E$ is real with $|E|<M$. The amplitude falls as $e^{-\kappa x}$ with $\kappa>0$, so the density falls as $e^{-2\kappa x}$. "Symmetric" means that the two bands are mirror images about $E=0$, with equal edge masses $m$. Motion parallel to the interface is left out at first.

## First derivation: envelope functions

Near the gap, write the state as a conduction amplitude $c$ and a valence amplitude $v$, both proportional to $e^{ikx}$. To lowest order in $k$ the bands are coupled by a term linear in $k$, of strength $P$:

$$
\begin{pmatrix} M & Pk\\ Pk & -M\end{pmatrix}\begin{pmatrix}c\\ v\end{pmatrix}=E\begin{pmatrix}c\\ v\end{pmatrix}.
$$

A nonzero solution requires $(M-E)(-M-E)-P^2k^2=0$, that is

$$
E^2=M^2+P^2k^2. \tag{1}
$$

For small real $k$ the upper band is $E\simeq M+P^2k^2/(2M)=M+P^2k^2/E_g$. Setting the last term equal to $\hbar^2k^2/(2m)$ fixes

$$
P^2=\frac{\hbar^2E_g}{2m}. \tag{2}
$$

Inside the gap $E^2<M^2$, so (1) requires $k^2<0$. The choice $k=i\kappa$ gives a wave that decays into the semiconductor, and

$$
\kappa(E)=\frac{\sqrt{M^2-E^2}}{P}. \tag{3}
$$

Differentiating $P^2\kappa^2=M^2-E^2$ gives

$$
\frac{d\kappa}{dE}=-\frac{E}{P^2\kappa}.
$$

This is positive below midgap and negative above it. Hence $\kappa$ has one maximum, at $E=0$:

$$
\kappa_b=\frac{M}{P}=\frac{E_g}{2}\sqrt{\frac{2m}{\hbar^2E_g}}=\frac{1}{\hbar}\sqrt{\frac{mE_g}{2}}. \tag{4}
$$

The maximum is also a branch point of the band structure. Equation (1) can be factored as

$$
E^2=P^2(k-i\kappa_b)(k+i\kappa_b).
$$

Put $k=i\kappa_b+\eta$ with small complex $\eta$. Then $E\simeq P\sqrt{2i\kappa_b\eta}$. Carrying $\eta$ once around zero changes the sign of the root, so the solution that began on one band ends on the other. The two bands are sheets of one function, joined at $k=i\kappa_b$. Along the imaginary axis $E=\pm P\sqrt{\kappa_b^2-\kappa^2}$, so $dE/d\kappa$ diverges where $d\kappa/dE$ vanishes.

The amplitudes show what kind of state this is. The first row of the matrix equation gives $c=-iP\kappa v/(M-E)$, and with (3)

$$
\frac{|c|^2}{|v|^2}=\frac{P^2\kappa^2}{(M-E)^2}=\frac{M+E}{M-E}. \tag{5}
$$

The tail is mostly conduction-like near the upper edge and mostly valence-like near the lower one. At the branch point the weights are equal.

Two limits help to read (3). Near the conduction edge $M+E\simeq E_g$, and (3) becomes $\kappa^2\simeq E_g(M-E)/P^2=2m(M-E)/\hbar^2$, the decay constant of a single parabolic band. Carried to midgap, that one-band formula gives $\sqrt{mE_g}/\hbar=\sqrt2\,\kappa_b$. It is too large there, and it goes on rising towards the valence band, because it does not contain the second band that turns the curve back.

## Second derivation: a chain of atoms

The second route uses no expansion in $k$. Take cells of length $a$, each with a site A of energy $+\Delta$ and a site B of energy $-\Delta$. The hopping is $t_1>0$ within a cell and $t_2>0$ between neighbouring cells. The amplitudes in cell $n$ obey

$$
(E-\Delta)A_n=t_1B_n+t_2B_{n-1},\qquad (E+\Delta)B_n=t_1A_n+t_2A_{n+1}.
$$

In a uniform chain each solution is multiplied by a fixed factor $\lambda$ from cell to cell. With $A_n=A\lambda^n$ and $B_n=B\lambda^n$,

$$
(E-\Delta)A=(t_1+t_2\lambda^{-1})B,\qquad (E+\Delta)B=(t_1+t_2\lambda)A.
$$

The determinant of this pair vanishes when

$$
E^2-\Delta^2=(t_1+t_2\lambda^{-1})(t_1+t_2\lambda)=t_1^2+t_2^2+t_1t_2(\lambda+\lambda^{-1}). \tag{6}
$$

Propagating states have $\lambda=e^{ika}$ and $\lambda+\lambda^{-1}=2\cos ka$. The smallest $E^2$ occurs at $ka=\pi$, which gives the half-gap $M^2=\Delta^2+(t_1-t_2)^2$. Since $t_1^2+t_2^2=(t_1-t_2)^2+2t_1t_2$, equation (6) becomes

$$
\lambda+\lambda^{-1}=-2-\frac{M^2-E^2}{t_1t_2}.
$$

In the gap the right side is real and below $-2$, so $\lambda$ is real and negative. The decaying solution is $\lambda=-e^{-\kappa a}$, where the sign records that the band edge lies at $k=\pi/a$. Therefore

$$
\cosh\kappa a=1+\frac{M^2-E^2}{2t_1t_2}. \tag{7}
$$

For positive argument the hyperbolic cosine increases, so $\kappa$ is largest where $E^2$ is smallest. The maximum again lies at $E=0$, for any positive $t_1,t_2$ that leave a gap.

To compare with the first result, use $\cosh\kappa a-1=2\sinh^2(\kappa a/2)$ and define $P=a\sqrt{t_1t_2}$:

$$
\sinh\frac{\kappa a}{2}=\frac{a\sqrt{M^2-E^2}}{2P}. \tag{8}
$$

This $P$ is the same parameter as before. With $k=\pi/a+q$, the real bands are $E^2=M^2+2t_1t_2(1-\cos qa)\simeq M^2+t_1t_2a^2q^2$, which is (1). When $\kappa a\ll1$ the hyperbolic sine equals its argument and (8) reduces to (3). In the opposite limit, $M\gg\sqrt{t_1t_2}$, it gives $\kappa_b\simeq(2/a)\ln(M/\sqrt{t_1t_2})$. The decay constant then grows logarithmically with the gap at fixed hopping, where the envelope formula would make it grow linearly.

## What each derivation assumes

The envelope derivation assumes that amplitudes vary slowly over a cell and that the coupling is linear in $k$. In return it needs no atomic detail, expresses $\kappa_b$ through a gap and a mass, and extends easily to three dimensions and unequal masses. The chain derivation assumes orthogonal orbitals and nearest-neighbour hopping in one dimension. It allows decay within a single cell and can be joined to a metal site by site.

Both assume flat bands, a semiconductor much thicker than the tail, and mirror symmetry. That symmetry makes $E$ enter through $E^2$ alone. In both models $\kappa$ also falls steadily as $E^2$ rises, and the two facts together put the maximum at midgap. Symmetric bands with longer-range hopping are not covered by either argument.

**Unequal masses.** Add $\alpha k^2$ to both diagonal entries of the envelope matrix. The edge curvatures become $\hbar^2/(2m_e)=P^2/E_g+\alpha$ for electrons and $\hbar^2/(2m_h)=P^2/E_g-\alpha$ for holes. Their sum and difference give

$$
P^2=\frac{\hbar^2E_g}{4}\left(\frac1{m_e}+\frac1{m_h}\right),\qquad \alpha=\frac{\hbar^2}{4}\left(\frac1{m_e}-\frac1{m_h}\right).
$$

At $k=i\kappa$ the energies are $E=-\alpha\kappa^2\pm\sqrt{M^2-P^2\kappa^2}$. On the curve joining the two band edges they are real up to $\kappa=M/P$, where the root vanishes. The fastest decay is still at the branch point, but its energy is now

$$
E_b=-\frac{\alpha M^2}{P^2}=-\frac{E_g}{4}\,\frac{m_h-m_e}{m_h+m_e}, \tag{9}
$$

shifted towards the heavier band. It is thus the branch point that marks the fastest decay in this model, and symmetry that places it at midgap. The added term also bends one band back through the gap at large real $k$. For nearly equal masses those propagating solutions lie near $|k|=P/|\alpha|$, many times $\kappa_b$, and they are discarded as outside the expansion in $k$.

**Motion along the interface.** For isotropic bands, a parallel wavevector $q$ changes (1) to $E^2=M^2+P^2(k^2+q^2)$, so the decay constant is $\sqrt{\kappa^2+q^2}$. Suppose the metal feeds all $q$ equally. With $u=\sqrt{\kappa^2+q^2}$ and $q\,dq=u\,du$, the summed density is

$$
\int_0^\infty\frac{q\,dq}{2\pi}e^{-2x\sqrt{\kappa^2+q^2}}=\frac1{2\pi}\int_\kappa^\infty u\,e^{-2xu}du=\frac{1+2\kappa x}{8\pi x^2}\,e^{-2\kappa x}.
$$

Minus the derivative of its logarithm is the local decay rate

$$
\Gamma=2\kappa+\frac2x-\frac{2\kappa}{1+2\kappa x},\qquad \frac{\partial\Gamma}{\partial\kappa}=2-\frac{2}{(1+2\kappa x)^2}>0. \tag{10}
$$

The summed density is no longer a pure exponential, yet at each depth it decays fastest at the energy where $\kappa$ is largest.

## Fastest decay and smallest density

The contact also decides how much amplitude enters. At one parallel wavevector the density is $\rho=A(E)e^{-2\kappa x}$, and $A(E)$ need not be symmetric about midgap. Let $s=d\ln\rho/dE$ at $E=0$. Since $d\kappa/dE=0$ there, $s$ comes from $A$ alone and does not depend on depth. Expanding (3) gives $\kappa\simeq\kappa_b(1-2E^2/E_g^2)$, so near midgap

$$
\ln\rho\simeq\text{const}+sE+\frac{4\kappa_bx}{E_g^2}E^2,\qquad E_{\min}\simeq-\frac{sE_g^2}{8\kappa_bx}. \tag{11}
$$

The curvature of $\ln A$ has been dropped, which is justified at large depth. The energy of least density therefore differs from the energy of fastest decay, and approaches it as $1/x$.

## Numbers for a contact

Take $E_g=0.75$ eV and $m=0.045\,m_0$, where $m_0$ is the free-electron mass. With $\hbar^2/(2m_0)=0.0381$ eV nm², equation (2) gives $P=\sqrt{0.0381\times0.75/0.045}=0.797$ eV nm. At midgap $\kappa_b=0.375/0.797=0.471$ nm⁻¹, and the density falls by a factor $e$ in $1/(2\kappa_b)=1.06$ nm.

Let the conduction edge lie 0.20 eV above the Fermi level at the contact. The Fermi level is then at $E=0.375-0.20=0.175$ eV. The table follows from (3).

| $E$ (eV) | $\kappa$ (nm⁻¹) | $1/(2\kappa)$ (nm) | $e^{-2\kappa x}$ at 3 nm |
|---|---|---|---|
| 0 | 0.471 | 1.06 | 0.059 |
| 0.175 | 0.416 | 1.20 | 0.082 |
| 0.300 | 0.282 | 1.77 | 0.184 |

The maximum is broad: moving almost halfway to the band edge lowers $\kappa$ by 12% of its midgap value. The state at the Fermi level has a conduction-to-valence ratio of $0.55/0.20=2.75$ by (5). The one-band formula would give 0.67 nm⁻¹ at midgap.

For the density minimum, use the chain with $a=0.3$ nm, $\Delta=M$ and $t_1=t_2=P/a$. By (8) this lattice lowers $\kappa_b$ by only 0.08%. Its first A site is coupled by 2 eV to the end of a metal chain with site energy $-1$ eV and hopping 3 eV. The density, summed over the two sites of a cell, was computed from the Green function of the joined chains and minimized numerically over energy. Its midgap slope is $s=1.56$ eV⁻¹. At 3 nm, (11) predicts

$$
E_{\min}\simeq-\frac{1.56\times0.75^2}{8\times0.471\times3}\ \text{eV}=-78\ \text{meV},
$$

while the computed minimum is at $-65$ meV. At 12 nm the two values are $-19.4$ and $-18.6$ meV. At 120 nm both are $-1.9$ meV, a depth that serves to show the limit and has no bearing on a device. At 3 nm the prefactor of this junction thus moves the minimum away from midgap by about a sixth of the half-gap. The slope is not a property of the metal alone. With the metal's site energy moved to midgap it is still 1.77 eV⁻¹, and with the original metal joined to a chain that starts on a B site it is −2.03 eV⁻¹, which puts the minimum above midgap.

## Beside a real contact

These parameters are rough typical values for an n-type InGaAs transistor contact, where the conduction and light-hole bands form a nearly symmetric pair. With rough masses of 0.04 and 0.05 $m_0$, (9) moves the branch point 21 meV below midgap, and $\kappa_b$ changes by less than 1%. These are two-band figures. The split-off band, about 0.33 eV below the valence edge, couples to the same curve. With the same edge masses, an eight-band model along [001] puts the fastest decay about 14 meV below midgap and gives a largest $\kappa$ near 0.45 nm⁻¹, about 4% below the symmetric value. A heavy hole of 0.45 $m_0$, treated as a separate parabolic band, has $\kappa=2.1$ nm⁻¹ at midgap and adds only a shorter tail. Its mass depends on direction, and a value near 0.38 $m_0$ along [001] gives 1.9 nm⁻¹. A rough gap shrinkage of 0.3 meV/K from 300 to 400 K lowers $\kappa_b$ by 4% at fixed $P$. Summing over parallel wavevectors has a larger effect: at 3 nm and midgap, (10) raises the density decay rate from 0.94 to 1.36 nm⁻¹. A real contact also breaks the assumption of flat bands. For $5\times10^{18}$ donors per cm³, filling the two-band dispersion at zero temperature puts the bulk Fermi level 0.19 eV above the band edge, so the bands bend by 0.39 eV. With relative permittivity 14, a parabolic depletion profile is 11 nm wide and has a field of 0.71 MV/cm at the contact. The potential changes by 72 meV over the first 1.06 nm. Inserted in (3), this lowers the local $\kappa$ by about 2% for a state that starts at midgap, but by about 15% for one that starts at the Fermi level. The latter meets the bent band edge after 3.3 nm. Integrating $2\kappa$ numerically over that distance gives 1.9, or a tunnelling factor near 0.15, which is an estimate of size because the barrier is only a few decay lengths thick. With the same profile, the exact transmission of the chain junction above is 0.22, and it ranges from about 0.13 to 0.26 for other choices of the metal's site energy and coupling. The image force is also left out: a classical image potential would lower the top of the barrier from 0.20 to about 0.12 eV and raise the factor from 0.15 to about 0.22. The parabolic profile also ignores the electrons that remain where the band edge lies below the Fermi level. Counting them at zero temperature lowers the contact field to 0.64 MV/cm, lengthens the tunnelling distance to 3.9 nm and reduces the factor to about 0.11. At the Fermi level of such a contact the tail thus merges with propagating states instead of dying out.

The 0.20 eV barrier was chosen, not derived from the branch point. The level at which a real interface is charge-neutral depends on bands throughout the Brillouin zone, and a two-band model of the zone centre does not supply it.
